# Why TR-BDF2 Damps Stiff Modes from Abrupt Dopant Profiles: test program

```python
# Result under test: for linear diffusion with segregation, TR-BDF2 damps stiff
# grid modes (amplification R -> 0) and has time error O(1/n^2) after n steps,
# uniformly in the mesh width, even when the initial profile is abrupt.
# Symbols: C concentration (relative to the initial box), w equilibrium weight,
# C/w activity, L semi-discrete operator (dC/dt = L C), h cell width,
# dt time step, x = (decay rate)*dt, R(x) amplification factor of one step.
# TR = trapezoidal rule, BE = backward Euler, SDIRK = two-stage second-order
# diagonally implicit method with diagonal coefficient 0.3.
import numpy as np
import sympy as sp
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.sparse import diags, identity
from scipy.sparse.linalg import splu

LENGTH, INTERFACE, EDGE = 100.0, 60.0, 20.0      # nm
D_A, D_B, TRANSFER, RATIO = 1.0, 0.25, 100.0, 3.0  # nm^2/s, nm^2/s, nm/s, 1
T_END, H, DT = 100.0, 0.5, 10.0                  # s, nm, s
GAMMA = 2 - np.sqrt(2)
d = 1 - 1 / np.sqrt(2)
a = np.sqrt(2) - 1
c3 = 1 / np.sqrt(2) - 2 / 3


def build(h):
    """Finite-volume operator, equilibrium weights, initial box profile."""
    n = int(round(LENGTH / h))
    centre = (np.arange(n) + 0.5) * h
    in_a = centre < INTERFACE
    w = np.where(in_a, 1.0, RATIO)
    half = h / (2 * np.where(in_a, D_A, D_B) * w)
    resistance = half[:-1] + half[1:]
    resistance[int(round(INTERFACE / h)) - 1] += 1 / TRANSFER
    diff = diags([-np.ones(n - 1), np.ones(n - 1)], [0, 1], shape=(n - 1, n))
    op = -(diff.T @ diags(1 / resistance) @ diff @ diags(1 / w)) / h
    box = ((centre > EDGE) & in_a).astype(float)
    return op.tocsc(), w, box


def advance(op, start, dt, steps, method):
    """March the linear system by the actual stages of each method."""
    eye = identity(len(start), format="csc")
    c = start.copy()

    def factor(coefficient):
        return splu((eye - coefficient * dt * op).tocsc())

    if method == "TR":
        lu = factor(0.5)
        for _ in range(steps):
            c = lu.solve(c + 0.5 * dt * (op @ c))
    elif method == "BE":
        lu = factor(1.0)
        for _ in range(steps):
            c = lu.solve(c)
    elif method == "SDIRK":
        s = 0.3
        lu = factor(s)
        for _ in range(steps):
            k1 = lu.solve(op @ c)
            k2 = lu.solve(op @ (c + dt * (1 - 2 * s) * k1))
            c = c + 0.5 * dt * (k1 + k2)
    else:
        g = GAMMA
        lu1, lu2 = factor(g / 2), factor((1 - g) / (2 - g))
        for _ in range(steps):
            mid = lu1.solve(c + 0.5 * g * dt * (op @ c))
            c = lu2.solve((mid - (1 - g) ** 2 * c) / (g * (2 - g)))
    return c


def R(x):
    return (1 - a * x) / (1 + d * x) ** 2


# --- Stage algebra for general gamma: order two and vanishing stiff limit
z, gam = sp.symbols("z gamma")
mid_s = (1 + gam * z / 2) / (1 - gam * z / 2)
R_s = (mid_s - (1 - gam) ** 2) / (gam * (2 - gam)) / (1 - (1 - gam) / (2 - gam) * z)
for k in range(3):
    assert sp.simplify(sp.diff(R_s, z, k).subs(z, 0) - 1) == 0
num, den = sp.fraction(sp.cancel(sp.together(R_s)))
assert sp.degree(num, z) < sp.degree(den, z)
third = sp.diff(R_s, z, 3).subs(z, 0).subs(gam, 2 - sp.sqrt(2)) / 6
assert abs(float(sp.N(third)) - 1 / 6 - c3) < 1e-12

# --- Closed form of R against the marching code, and its minimum
xs = np.logspace(-3, 5, 4001)
R_code = advance(diags(-xs).tocsc(), np.ones_like(xs), 1.0, 1, "TR-BDF2")
assert np.max(np.abs(R_code - R(xs))) < 1e-11
R_min, x_min = R_code.min(), xs[R_code.argmin()]
assert abs(R_min + (np.sqrt(2) - 1) / 2) < 1e-5
assert abs(x_min * a * d - 1) < 0.01
x_zero = xs[np.argmax(R_code < 0)]
assert abs(x_zero / (1 + np.sqrt(2)) - 1) < 0.01

# --- Local inequality and mesh-independent global error bound
x1 = np.linspace(0.01, 1, 2000)
defect = (np.exp(-x1) - R(x1)) / x1**3
assert defect.min() > 0 and defect.max() <= c3
x2 = np.logspace(0, 7, 20001)
assert np.max(np.abs(R(x2))) < np.exp(-1)


def bound(n):
    return max(27 * c3 * np.exp(-3) * n / (n - 1) ** 3, 2 * np.exp(-n))


x_all = np.logspace(-6, 7, 100001)


def sup_error(n):
    return np.max(np.abs(R(x_all) ** n - np.exp(-n * x_all)))


for n in range(2, 61):
    assert sup_error(n) <= bound(n)
assert abs(sup_error(200) * 200**2 / (27 * c3 * np.exp(-3)) - 1) < 0.03
R_tr = (1 - x_all / 2) / (1 + x_all / 2)
sup_tr = np.max(np.abs(R_tr**10 - np.exp(-10 * x_all)))
assert sup_tr > 0.999

# --- Smoothing kernel at the edge, in units of 1/sqrt(D dt)
kernel = [2 * quad(lambda q: R(q * q) ** n, 0, np.inf, limit=300)[0] / (2 * np.pi)
          for n in (1, 2, 3)]
assert abs(kernel[0] - (1 - np.sqrt(2)) / (4 * np.sqrt(d))) < 1e-6
assert kernel[1] > 0 and kernel[2] > 0

# --- Surviving part of an abrupt jump as the mesh is refined at fixed dt
limits = {"TR": -1.0, "SDIRK": -1 / 9, "BE": 0.0, "TR-BDF2": 0.0}
survive = {}
for name, limit in limits.items():
    for steps in (1, 2):
        jumps = []
        for h in (0.125, 0.0625):
            op_h, _, box_h = build(h)
            c_h = advance(op_h, box_h, DT, steps, name)
            e = int(round(EDGE / h))
            jumps.append(c_h[e] - c_h[e - 1])
        survive[name, steps] = 2 * jumps[1] - jumps[0]
        assert abs(survive[name, steps] - limit**steps) < 2e-3

# --- Worked example
op, w, box = build(H)
rates = np.linalg.eigvals(op.toarray())
assert np.max(np.abs(rates.imag)) < 1e-7 and rates.real.max() < 1e-7
stiffest = -rates.real.min()
assert abs(stiffest / (4 * D_A / H**2) - 1) < 0.01
exact = expm(op.toarray() * T_END) @ box
edge, face = int(round(EDGE / H)), int(round(INTERFACE / H))


def norm(v):
    return np.sqrt(np.sum(H * v**2 / w))


def sawtooth(c, centre):
    e = (c - exact) / w
    second = np.abs(e[:-2] - 2 * e[1:-1] + e[2:]) / 4
    return second[centre - 6:centre + 4].max()


runs = {"TR": ("TR", 10), "TR half step": ("TR", 20), "BE": ("BE", 10),
        "SDIRK": ("SDIRK", 10), "TR-BDF2": ("TR-BDF2", 10)}
final = {k: advance(op, box, T_END / n, n, m) for k, (m, n) in runs.items()}
err = {k: norm(c - exact) / norm(box) for k, c in final.items()}
saw_e = {k: sawtooth(c, edge) for k, c in final.items()}
saw_i = {k: sawtooth(c, face) for k, c in final.items()}
for c in final.values():
    assert abs(c.sum() / box.sum() - 1) < 1e-9
assert saw_e["TR"] > 0.03 and saw_e["TR half step"] > 0.01
assert saw_e["TR"] > 1000 * saw_e["TR-BDF2"]
assert saw_i["TR"] > 100 * saw_i["TR-BDF2"]
assert saw_e["SDIRK"] < 1e-4 and saw_e["BE"] < 1e-4
assert err["TR"] > 20 * err["TR-BDF2"] and err["BE"] > 5 * err["TR-BDF2"]


def seg(c):
    return c[face] / c[face - 1]


assert abs(seg(final["TR-BDF2"]) - seg(exact)) < 0.01
assert abs(seg(final["TR"]) - seg(exact)) > 0.05

conv = {m: [norm(advance(op, box, T_END / n, n, m) - exact) / norm(box)
            for n in (10, 20, 40)] for m in ("TR-BDF2", "BE", "TR")}
order = {m: np.log2(v[1] / v[2]) for m, v in conv.items()}
assert abs(order["TR-BDF2"] - 2) < 0.15 and abs(order["BE"] - 1) < 0.15
for n, value in zip((10, 20, 40), conv["TR-BDF2"]):
    assert value <= bound(n)

early = []
for n in (1, 2):
    c = advance(op, box, DT, n, "TR-BDF2")
    early.append(c[edge] - c[edge - 1])
assert early[0] < 0 < early[1]

print(f"Layers A 0-{INTERFACE:.0f} nm, B to {LENGTH:.0f} nm; box from {EDGE:.0f} nm")
print(f"D_A, D_B = {D_A}, {D_B} nm^2/s; ratio {RATIO}; transfer {TRANSFER} nm/s")
print(f"h = {H} nm, dt = {DT} s, anneal = {T_END} s")
print(f"D_A dt/h^2 = {D_A*DT/H**2:.1f}; fastest rate = {stiffest:.4f} 1/s")
print(f"x of fastest mode = {stiffest*DT:.2f}")
print(f"gamma = {GAMMA:.6f}, d = {d:.6f}, a = {a:.6f}, c = {c3:.6f}")
print(f"Minimum of R = {R_min:.5f} at x = {x_min:.3f}; R<0 beyond x = {1/a:.4f}")
print(f"dt for R>=0 in all modes: TR {2/stiffest:.4f} s, TR-BDF2 {1/a/stiffest:.4f} s")
one = np.array([1.0])
for name in limits:
    f = advance(diags([-stiffest]).tocsc(), np.ones(1), DT, 1, name)[0]
    print(f"Fastest-mode factor {name}: one step {f:.5f}, ten steps {f**10:.3e}")
for name in limits:
    print(f"Surviving jump h->0 {name}: 1 step {survive[name,1]:.4f},"
          f" 2 steps {survive[name,2]:.4f}")
print("Edge kernel*sqrt(D dt), steps 1,2,3:", " ".join(f"{k:.5f}" for k in kernel))
print(f"TR-BDF2 edge difference after 1, 2 steps: {early[0]:.5f}, {early[1]:.5f}")
for n in (5, 10, 20, 200):
    print(f"n={n}: sup error {sup_error(n):.3e}, times n^2 {sup_error(n)*n*n:.5f},"
          f" bound {bound(n):.3e}")
print(f"Limit constant 27c/e^3 = {27*c3*np.exp(-3):.5f}; TR sup, n=10: {sup_tr:.5f}")
print("Relative concentration at 100 s in four cells around 20 nm:")
for name, c in (("exact in time", exact), ("TR", final["TR"]),
                ("TR-BDF2", final["TR-BDF2"])):
    print(f"  {name}:", " ".join(f"{v:.5f}" for v in c[edge - 2:edge + 2]))
print("Scaled second difference of C/w error (edge, interface), relative error at 100 s:")
for name in runs:
    print(f"  {name}: {saw_e[name]:.3e}, {saw_i[name]:.3e}, {err[name]:.3e}")
print(f"Interface cell ratio C_B/C_A: exact in time {seg(exact):.4f},"
      f" TR {seg(final['TR']):.4f}, TR-BDF2 {seg(final['TR-BDF2']):.4f}")
for m, v in conv.items():
    print(f"Error {m}, n=10,20,40:", " ".join(f"{q:.3e}" for q in v),
          f"; last order {order[m]:.3f}")
print("PASS")
```

It prints:

```
Layers A 0-60 nm, B to 100 nm; box from 20 nm
D_A, D_B = 1.0, 0.25 nm^2/s; ratio 3.0; transfer 100.0 nm/s
h = 0.5 nm, dt = 10.0 s, anneal = 100.0 s
D_A dt/h^2 = 40.0; fastest rate = 15.9973 1/s
x of fastest mode = 159.97
gamma = 0.585786, d = 0.292893, a = 0.414214, c = 0.040440
Minimum of R = -0.20711 at x = 8.241; R<0 beyond x = 2.4142
dt for R>=0 in all modes: TR 0.1250 s, TR-BDF2 0.1509 s
Fastest-mode factor TR: one step -0.97530, ten steps 7.788e-01
Fastest-mode factor SDIRK: one step -0.13286, ten steps 1.714e-09
Fastest-mode factor BE: one step 0.00621, ten steps 8.560e-23
Fastest-mode factor TR-BDF2: one step -0.02850, ten steps 3.533e-16
Surviving jump h->0 TR: 1 step -1.0000, 2 steps 1.0000
Surviving jump h->0 SDIRK: 1 step -0.1112, 2 steps 0.0123
Surviving jump h->0 BE: 1 step 0.0000, 2 steps -0.0000
Surviving jump h->0 TR-BDF2: 1 step -0.0000, 2 steps -0.0000
Edge kernel*sqrt(D dt), steps 1,2,3: -0.19134 0.24088 0.15452
TR-BDF2 edge difference after 1, 2 steps: -0.02629, 0.03876
n=5: sup error 2.313e-03, times n^2 0.05782, bound 1.348e-02
n=10: sup error 5.596e-04, times n^2 0.05596, bound 7.457e-04
n=20: sup error 1.378e-04, times n^2 0.05513, bound 1.585e-04
n=200: sup error 1.361e-06, times n^2 0.05444, bound 1.380e-06
Limit constant 27c/e^3 = 0.05436; TR sup, n=10: 1.00000
Relative concentration at 100 s in four cells around 20 nm:
  exact in time: 0.47924 0.49277 0.50631 0.51983
  TR: 0.43937 0.25312 0.74595 0.55969
  TR-BDF2: 0.47925 0.49277 0.50630 0.51982
Scaled second difference of C/w error (edge, interface), relative error at 100 s:
  TR: 1.698e-01, 1.346e-01, 5.061e-02
  TR half step: 6.442e-02, 3.504e-02, 1.469e-02
  BE: 3.528e-06, 2.898e-05, 7.155e-03
  SDIRK: 1.171e-07, 6.117e-07, 9.445e-05
  TR-BDF2: 1.122e-07, 5.817e-07, 8.816e-05
Interface cell ratio C_B/C_A: exact in time 2.8545, TR 1.3985, TR-BDF2 2.8546
Error TR-BDF2, n=10,20,40: 8.816e-05 2.175e-05 5.398e-06 ; last order 2.011
Error BE, n=10,20,40: 7.155e-03 3.604e-03 1.809e-03 ; last order 0.994
Error TR, n=10,20,40: 5.061e-02 1.469e-02 4.738e-04 ; last order 4.954
PASS
```
